\section*{Transforming Bloch spinor coefficients under space-group operations and time reversal, part 2}

Given an eigenstate $\psi$ of a crystal Hamiltonian at $\mathbf k$ with energy $\varepsilon$, we seek the coefficients of its symmetry image at $\mathbf k'$. Hartree atomic units are used. The model is $H=\tfrac12\mathbf p^2+V(\mathbf r)+\lambda\,\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)+h\,\sigma_z$, with $V$ real, local and lattice periodic, and $h=0$ unless stated.

The spinor $\psi$ has coefficients $c(\mathbf G)$ on plane waves $\mathbf K=\mathbf k+\mathbf G$, with $\mathbf G$ in the sphere $S_{\mathbf k}$: $\tfrac12|\mathbf k+\mathbf G|^2\le E_{\rm cut}$. The cell volume is $\Omega$, $\mathbf L$ is a lattice vector, $\mathbf G$ and $\mathbf G_0$ are reciprocal lattice vectors, and $\boldsymbol\kappa$ holds the components of $\mathbf k$ in the reciprocal basis.

The operation $g=\{R|\mathbf t\}$ takes $\mathbf r$ to $R\mathbf r+\mathbf t$. It acts alone for $s=+1$ and is followed by time reversal $\mathcal T=\Theta\mathcal K$ for $s=-1$, where $\mathcal K$ is complex conjugation, $\Theta=-i\sigma_y$ and $\mathcal T^2=-1$. The rotation $R_p=(\det R)R$, by $\theta$ about $\mathbf n$, has spin matrix $U=\cos\tfrac\theta2\,\mathbb 1-i\sin\tfrac\theta2\;\mathbf n\cdot\boldsymbol\sigma$. Without spin, $U$ and $\Theta$ become $1$ and $\mathcal T^2=+1$.

The first derivation moved $\psi$ in real space with
\begin{equation}
(P_g\psi)(\mathbf r)=U\,\psi\big(R^{-1}(\mathbf r-\mathbf t)\big)
\label{eq:P}
\end{equation}
and gave
\begin{gather}
\mathbf k'=sR\mathbf k+\mathbf G_0,\label{eq:kprime}\\
s=+1:\quad c'(\mathbf G')=e^{-i(\mathbf k'+\mathbf G')\cdot\mathbf t}\;U\;c\big(R^{-1}(\mathbf G'+\mathbf G_0)\big),\label{eq:res1}\\
s=-1:\quad c'(\mathbf G')=e^{-i(\mathbf k'+\mathbf G')\cdot\mathbf t}\;U\,\Theta\;c^{*}\big(-R^{-1}(\mathbf G'+\mathbf G_0)\big).\label{eq:res2}
\end{gather}
The index maps for $s=+1$ and $s=-1$ are
\begin{gather}
\mathbf k'+\mathbf G'=R\mathbf k+R\mathbf G\quad\Rightarrow\quad \mathbf G'=R\mathbf G-\mathbf G_0,\qquad \mathbf G=R^{-1}(\mathbf G'+\mathbf G_0),\label{eq:idx1}\\
\mathbf k'+\mathbf G'=-R\mathbf k-R\mathbf G\quad\Rightarrow\quad \mathbf G'=-R\mathbf G-\mathbf G_0,\qquad \mathbf G=-R^{-1}(\mathbf G'+\mathbf G_0).\label{eq:idx2}
\end{gather}
Also needed are
\begin{gather}
R\mathbf a\times R\mathbf b=R_p\,(\mathbf a\times\mathbf b),\label{eq:cross}\\
U\,(\mathbf a\cdot\boldsymbol\sigma)\,U^\dagger=(R_p\mathbf a)\cdot\boldsymbol\sigma,\label{eq:adj}\\
\Theta\,\sigma_j^{*}\,\Theta^{-1}=-\sigma_j,\label{eq:flip}
\end{gather}
and, for $h\ne0$, the symmetry condition
\begin{equation}
s\,R_p\hat{\mathbf z}=\hat{\mathbf z}.
\label{eq:mag}
\end{equation}
The second derivation now compares the secular matrices at $\mathbf k$ and $\mathbf k'$.

\subsection{Matrix elements}

Expand $V(\mathbf r)=\sum_{\mathbf G}V(\mathbf G)e^{i\mathbf G\cdot\mathbf r}$. Between normalized plane waves $\mathbf K_1=\mathbf k+\mathbf G_1$ and $\mathbf K_2=\mathbf k+\mathbf G_2$ the cell integral selects $\mathbf G=\mathbf K_1-\mathbf K_2$, so $\langle\mathbf K_1|V|\mathbf K_2\rangle=V(\mathbf K_1-\mathbf K_2)\equiv V_{12}$. The gradient has components $i\mathbf G\,V(\mathbf G)$, and $\mathbf p$ acting on the right-hand wave gives $\mathbf K_2$, so
\begin{equation}
\langle\mathbf K_1|\nabla V\times\mathbf p|\mathbf K_2\rangle=iV_{12}\,(\mathbf K_1-\mathbf K_2)\times\mathbf K_2=iV_{12}\,\mathbf K_1\times\mathbf K_2 ,
\end{equation}
because $\mathbf K_2\times\mathbf K_2=0$. For $h=0$ the $2\times2$ spin block of the secular matrix is
\begin{equation}
H(\mathbf K_1,\mathbf K_2)=\tfrac12K_1^2\,\delta_{12}+V_{12}\big[1+i\lambda\,\boldsymbol\sigma\cdot\mathbf X_{12}\big],\qquad \mathbf X_{12}=\mathbf K_1\times\mathbf K_2 ,
\label{eq:Hmat}
\end{equation}
with $\mathbf X_{12}$ real. It depends on $\mathbf k$ and the indices only through the full wave vectors.

Let $V$ be a sum of spherical atomic terms $v_a(|\mathbf r-\mathbf x_a-\mathbf L|)$ over atoms $a$ in the cell and all $\mathbf L$. The cell integral of the lattice sum is the integral of one term over all space, so
\begin{equation}
V(\mathbf G)=\frac1\Omega\sum_a\tilde v_a(|\mathbf G|)\,e^{-i\mathbf G\cdot\mathbf x_a},
\label{eq:VG}
\end{equation}
with $\tilde v_a$ the Fourier transform of $v_a$, real and isotropic. For a Gaussian well $v=-V_0e^{-r^2/2w^2}$ each Cartesian integral is done by completing the square, $-x^2/2w^2-iGx=-(x+iGw^2)^2/2w^2-G^2w^2/2$, which gives $\sqrt{2\pi}\,w\,e^{-G^2w^2/2}$ per direction and $\tilde v=-V_0(2\pi w^2)^{3/2}e^{-|\mathbf G|^2w^2/2}$.

\subsection{Symmetry of the Fourier components}

That $g$ maps the crystal onto itself means $R\mathbf x_a+\mathbf t=\mathbf x_{\pi(a)}+\mathbf L_a$, where $\pi$ permutes atoms of the same species and $\mathbf L_a$ is a lattice vector. Evaluate (\ref{eq:VG}) at $R\mathbf G$, summing over $\pi(a)$:
\begin{align}
V(R\mathbf G)&=\frac1\Omega\sum_a\tilde v_a(|\mathbf G|)\,e^{-iR\mathbf G\cdot(R\mathbf x_a+\mathbf t-\mathbf L_a)}\nonumber\\
&=e^{-iR\mathbf G\cdot\mathbf t}\,\frac1\Omega\sum_a\tilde v_a(|\mathbf G|)\,e^{-i\mathbf G\cdot\mathbf x_a}=e^{-iR\mathbf G\cdot\mathbf t}\,V(\mathbf G).
\label{eq:Vrot}
\end{align}
Here $|R\mathbf G|=|\mathbf G|$, $\tilde v_{\pi(a)}=\tilde v_a$, $R\mathbf G\cdot R\mathbf x_a=\mathbf G\cdot\mathbf x_a$, and $e^{iR\mathbf G\cdot\mathbf L_a}=1$ because $R\mathbf G$ is a reciprocal lattice vector. Reality of $V(\mathbf r)$ means $V(-\mathbf G)=V(\mathbf G)^*$, so conjugating (\ref{eq:Vrot}) gives $V(-R\mathbf G)=e^{+iR\mathbf G\cdot\mathbf t}V(\mathbf G)^*$. Let the superscript $[s]$ mean no action for $s=+1$ and complex conjugation for $s=-1$. Both cases read
\begin{equation}
V(sR\mathbf G)=e^{-i\,sR\mathbf G\cdot\mathbf t}\;V(\mathbf G)^{[s]}.
\label{eq:Vs}
\end{equation}

\subsection{The matrix at the new point}

The diagonal kinetic term suggests pairing waves of equal length, and the choice $\mathbf K'=sR\mathbf K$ does this while sending differences of wave vectors to reciprocal lattice vectors. The set $\{sR(\mathbf k+\mathbf G):\mathbf G\in S_{\mathbf k}\}$ is the set $\{\mathbf k'+\mathbf G':\mathbf G'\in S_{\mathbf k'}\}$, because both consist of all vectors of the form $sR\mathbf k$ plus a reciprocal lattice vector with length at most $\sqrt{2E_{\rm cut}}$. The vector $\mathbf G_0$ enters only when $\mathbf K'$ is split into label and index, $\mathbf G'=\mathbf K'-\mathbf k'=sR\mathbf G-\mathbf G_0$, which is (\ref{eq:idx1}) and (\ref{eq:idx2}). Evaluate (\ref{eq:Hmat}) at $\mathbf K_1',\mathbf K_2'$. The kinetic term is unchanged. Equation~(\ref{eq:Vs}) with $\mathbf G=\mathbf K_1-\mathbf K_2$ gives $V(\mathbf K_1'-\mathbf K_2')=e^{-i(\mathbf K_1'-\mathbf K_2')\cdot\mathbf t}V_{12}^{[s]}$. Equation~(\ref{eq:cross}) and $s^2=1$ give $\mathbf K_1'\times\mathbf K_2'=R_p\mathbf X_{12}$. Therefore
\begin{equation}
H(\mathbf K_1',\mathbf K_2')=\tfrac12K_1^2\delta_{12}+e^{-i\mathbf K_1'\cdot\mathbf t}\,V_{12}^{[s]}\big[1+i\lambda\,\boldsymbol\sigma\cdot R_p\mathbf X_{12}\big]e^{+i\mathbf K_2'\cdot\mathbf t}.
\label{eq:Hnew}
\end{equation}

\subsection{Solving for the transformation}

Seek a map $c'(\mathbf K')=\phi(\mathbf K')\,Z\,c(\mathbf K)^{[s]}$, with unknown phases $|\phi|=1$ and one unknown unitary spin matrix $Z$ common to all waves, that carries every eigenvector at $\mathbf k$ to an eigenvector at $\mathbf k'$ with the same eigenvalue. Start from $\sum_2H(\mathbf K_1,\mathbf K_2)c(\mathbf K_2)=\varepsilon c(\mathbf K_1)$, apply $[s]$ to both sides ($\varepsilon$ is real), multiply by $\phi_1Z$ and insert $1=Z^\dagger\phi_2^*\phi_2Z$:
\begin{equation}
\sum_2\big[\phi_1\,Z\,H(\mathbf K_1,\mathbf K_2)^{[s]}Z^\dagger\phi_2^{*}\big]\,c'(\mathbf K_2')=\varepsilon\,c'(\mathbf K_1').
\end{equation}
The vectors $c'$ form a complete set, so the requirement holds for all of them if and only if
\begin{equation}
\phi_1\,Z\,H(\mathbf K_1,\mathbf K_2)^{[s]}\,Z^\dagger\,\phi_2^{*}=H(\mathbf K_1',\mathbf K_2')\quad\text{for all pairs.}
\label{eq:cond}
\end{equation}
The conjugate in $H^{[s]}$ is taken element by element, without transposition:
\begin{equation}
H(\mathbf K_1,\mathbf K_2)^{*}=\tfrac12K_1^2\delta_{12}+V_{12}^{*}\big[1-i\lambda\,\boldsymbol\sigma^{*}\cdot\mathbf X_{12}\big].
\end{equation}
On the diagonal $\mathbf X_{11}=0$ and $V_{11}$ is real, so (\ref{eq:cond}) holds for any $\phi$ and $Z$.

Off the diagonal, take half the spin trace. Pauli matrices and their conjugates are traceless and stay so under $Z$, which leaves $\phi_1\phi_2^*V_{12}^{[s]}=e^{-i(\mathbf K_1'-\mathbf K_2')\cdot\mathbf t}V_{12}^{[s]}$. Wherever $V_{12}\neq0$ this says $\phi_1e^{i\mathbf K_1'\cdot\mathbf t}=\phi_2e^{i\mathbf K_2'\cdot\mathbf t}$. If every wave in the basis is linked to every other by a chain of nonzero elements $V_{12}$, this combination is one constant and
\begin{equation}
\phi(\mathbf K')=e^{i\chi}\,e^{-i\mathbf K'\cdot\mathbf t}.
\label{eq:phi}
\end{equation}

With the phases fixed, the traceless part of (\ref{eq:cond}) for $\lambda\ne0$ and $V_{12}\ne0$ is
\begin{align}
s=+1:&\quad Z\,(\boldsymbol\sigma\cdot\mathbf X_{12})\,Z^\dagger=\boldsymbol\sigma\cdot R_p\mathbf X_{12},\label{eq:Z1}\\
s=-1:&\quad -Z\,(\boldsymbol\sigma^{*}\cdot\mathbf X_{12})\,Z^\dagger=\boldsymbol\sigma\cdot R_p\mathbf X_{12}.\label{eq:Z2}
\end{align}
By (\ref{eq:adj}), $Z=U$ solves (\ref{eq:Z1}). For (\ref{eq:Z2}) put $Z=Z_0\Theta$, which is no restriction; Eq.~(\ref{eq:flip}) gives $-\Theta\,\boldsymbol\sigma^*\Theta^\dagger=\boldsymbol\sigma$, so $Z_0$ obeys (\ref{eq:Z1}) and $Z=U\Theta$ is a solution. If two of the vectors $\mathbf X_{12}$, say $\mathbf a$ and $\mathbf b$, are not parallel, the solution is unique up to a phase: $U^\dagger Z_0$ commutes with $\mathbf a\cdot\boldsymbol\sigma$ and $\mathbf b\cdot\boldsymbol\sigma$, hence with their commutator $2i(\mathbf a\times\mathbf b)\cdot\boldsymbol\sigma$, hence with all of $\boldsymbol\sigma$. That phase merges with $\chi$. The result is
\begin{equation}
c'(\mathbf K')=e^{i\chi}e^{-i\mathbf K'\cdot\mathbf t}\,U\,c(\mathbf K)\ \ (s=+1),\qquad
c'(\mathbf K')=e^{i\chi}e^{-i\mathbf K'\cdot\mathbf t}\,U\Theta\,c^{*}(\mathbf K)\ \ (s=-1),
\end{equation}
which for $\chi=0$ is (\ref{eq:res1}) and (\ref{eq:res2}).

Within the assumed form of the map, and under the conditions stated next, the conjugation for $s=-1$ is forced in a crystal without an inversion centre. Try $\mathbf K'=-R\mathbf K$ with the linear map $c'=\phi Zc$. The trace condition becomes $f_1f_2^*V_{12}=V_{12}^*$ with $f=\phi\,e^{i\mathbf K'\cdot\mathbf t}$. Suppose the basis is complete and no $V(\mathbf G)$ vanishes. Then $f_1f_2^*$ depends only on $\mathbf G=\mathbf K_1-\mathbf K_2$; call it $F(\mathbf G)$. From $f_1f_3^*=(f_1f_2^*)(f_2f_3^*)$ it is multiplicative, so $F(\mathbf G)=e^{i\mathbf G\cdot\mathbf y}$ for some $\mathbf y$, and $V(-\mathbf G)=e^{i\mathbf G\cdot\mathbf y}V(\mathbf G)$. Since $V(\mathbf y-\mathbf r)=\sum_{\mathbf G}V(-\mathbf G)e^{-i\mathbf G\cdot\mathbf y}e^{i\mathbf G\cdot\mathbf r}$, this is the statement $V(\mathbf y-\mathbf r)=V(\mathbf r)$: the crystal has an inversion centre at $\mathbf y/2$. Under these conditions a linear map of this form to $-R\mathbf k$ exists only in a centrosymmetric crystal, where $-R$ is itself in the point group and the map is the $s=+1$ formula for another operation. The argument does not cover crystals in which some $V(\mathbf G)$ vanish; by (\ref{eq:Vrot}) this happens whenever $R\mathbf G=\mathbf G$ and $e^{-i\mathbf G\cdot\mathbf t}\neq1$, as on the axis of the screw in the worked example.

An exchange field adds $h\sigma_z\delta_{12}$ to both matrices. The diagonal condition is then $Z\sigma_z^{[s]}Z^\dagger=\sigma_z$. For $Z=U$ the left side is $(R_p\hat{\mathbf z})\cdot\boldsymbol\sigma$, and for $Z=U\Theta$ it is minus this, which reproduces (\ref{eq:mag}).

\section{What each derivation assumes}

\subsection{The Hamiltonian}

The first derivation splits into two independent parts. The formulas (\ref{eq:res1}) and (\ref{eq:res2}) are identities for the plane-wave coefficients of $P_g\psi$ and $\mathcal TP_g\psi$, true for any function of Bloch form, provided $R$ maps the lattice onto itself. The Hamiltonian enters only through the commutation that makes the image an eigenstate. The result therefore carries over unchanged to any Hermitian one-electron operator that commutes with the operation, such as a nonlocal pseudopotential or an exchange operator. Hermiticity matters for $s=-1$: the antiunitary operator turns $\varepsilon$ into $\varepsilon^*$, so the image has the same energy only when $\varepsilon$ is real. In a self-consistent mean field this commutation is itself a condition: the converged density and magnetization must have the symmetry, and a symmetry-broken solution reduces the usable group. The price is that $P_g$, including its spin matrix, and $\mathcal T$ are defined at the start and justified afterwards.

The second derivation needs the explicit form (\ref{eq:Hmat}) and the property (\ref{eq:Vrot}), obtained here from spherical atomic potentials (for any $V$ with $V(g\mathbf r)=V(\mathbf r)$ it follows by substituting $\mathbf r=R\mathbf r'+\mathbf t$ in the Fourier integral for $V(R\mathbf G)$), and would have to be redone term by term for another Hamiltonian. In return the phase, the spin matrix and the need for conjugation come out as solutions of equations, with a statement of uniqueness within the assumed form (wave-by-wave phases and one spin matrix) and the conditions for it. When these conditions fail there is more freedom. For $V=0$ no waves are linked and each $\phi$ is arbitrary. For $\lambda=h=0$ the matrix $Z$ is any unitary matrix, because spin and orbit decouple; one may then drop $U$ and $\Theta$ and use the spinless formulas for each spin component.

\subsection{The global phase}

The second derivation leaves $\chi$ free for each operation and each $\mathbf k$, since an eigenvalue equation does not see it. The first fixes it once $\mathbf t$ and the sign of $U$ are chosen. Three changes of convention show what is fixed. First, $\mathbf t\to\mathbf t+\mathbf L$ describes the same coset of operations and multiplies the coefficients by $e^{-i(\mathbf k'+\mathbf G')\cdot\mathbf L}=e^{-i\mathbf k'\cdot\mathbf L}$, the same for all $\mathbf G'$ and for both values of $s$. Second, using $e^{-i\mathbf G'\cdot\mathbf t}$ in place of the full phase multiplies the state by $e^{+i\mathbf k'\cdot\mathbf t}$; the result is still an eigenstate, but its phase now depends on the choice of $\mathbf G_0$, whereas the full phase depends only on $\mathbf K'$, so that changing $\mathbf G_0$ in (\ref{eq:res1}) relabels the coefficients and leaves the function $\psi'(\mathbf r)$ untouched. Third, $U\to-U$ reverses the overall sign.

None of this affects quantities of the form $\langle\psi'|O|\psi'\rangle$, which are what a zone integration of densities and energies needs. From (\ref{eq:P}) and the unitarity of $U$ and $\Theta$, the density of the image is $n'(\mathbf r)=n(g^{-1}\mathbf r)$. For the spin, Eq.~(\ref{eq:adj}) for the inverse rotation gives $U^\dagger\sigma_jU=(R_p^{-1}\mathbf e_j)\cdot\boldsymbol\sigma=\sum_i(R_p)_{ji}\sigma_i$, so $P_g$ turns $\langle\boldsymbol\sigma\rangle$ by $R_p$. For time reversal of a spinor $d$, the conjugate of (\ref{eq:flip}) gives $\Theta^\dagger\sigma_j\Theta=\sigma_y\sigma_j\sigma_y=-\sigma_j^*$, and $(\Theta d^*)^\dagger\sigma_j(\Theta d^*)=-d^{T}\sigma_j^*d^*=-(d^\dagger\sigma_jd)^*=-d^\dagger\sigma_jd$. Together,
\begin{equation}
\langle\boldsymbol\sigma\rangle'=s\,R_p\,\langle\boldsymbol\sigma\rangle .
\label{eq:spin}
\end{equation}

Neither derivation says that the image equals the vector a diagonalization at $\mathbf k'$ returns. For a nondegenerate level the two differ by a phase. For a $d$-fold level the $d$ images and the $d$ computed vectors are two orthonormal bases of the same eigenspace and differ by a $d\times d$ unitary matrix; sums of expectation values over the whole level with equal weights always agree, while those of single members in general do not. The charge density of a twofold level formed by a Kramers pair $\psi,\mathcal T\psi$ at one $\mathbf k$ is an exception: $\psi^\dagger\mathcal T\psi=-\psi_\uparrow^*\psi_\downarrow^*+\psi_\downarrow^*\psi_\uparrow^*=0$ at every point, so all normalized combinations of the two have the same density, although their spins in general differ.

\subsection{Products of operations}

Products need definite phases and so belong to the first derivation. Applying (\ref{eq:P}) twice,
\begin{equation}
(P_{g_1}P_{g_2}\psi)(\mathbf r)=U_1\,(P_{g_2}\psi)(g_1^{-1}\mathbf r)=U_1U_2\,\psi\big(g_2^{-1}g_1^{-1}\mathbf r\big)=U_1U_2\,\psi\big((g_1g_2)^{-1}\mathbf r\big),
\end{equation}
with $g_1g_2\mathbf r=R_1R_2\mathbf r+R_1\mathbf t_2+\mathbf t_1$. Let $g_3=\{R_1R_2|\mathbf t_3\}$ be the stored operation with this rotation. Then $g_1g_2=\{E|\mathbf L\}g_3$ with $\mathbf L=R_1\mathbf t_2+\mathbf t_1-\mathbf t_3$; as $g_1g_2g_3^{-1}$ is a pure translation that maps the crystal onto itself and the cell is primitive, $\mathbf L$ is a lattice vector. The product $U_1U_2$ has unit determinant and satisfies (\ref{eq:adj}) for $R_{p1}R_{p2}=R_{p3}$, so $U_1U_2=\eta U_3$ with $\eta=\pm1$. Using $(g_1g_2)^{-1}\mathbf r=g_3^{-1}(\mathbf r-\mathbf L)$ and the Bloch property of the image, whose label is $\mathbf k''$,
\begin{equation}
P_{g_1}P_{g_2}\psi=\eta\,e^{-i\mathbf k''\cdot\mathbf L}\,P_{g_3}\psi .
\label{eq:comp}
\end{equation}
Which products have $\eta=-1$ depends on the signs chosen for the $U$. If the group contains a twofold rotation or a mirror, no choice removes them all: there $U=\mp i\,\mathbf n\cdot\boldsymbol\sigma$ and $U^2=-1$ for either sign, so the square of this operation has $\eta=-1$ if the identity carries $U=+\mathbb 1$, while if it carries $U=-\mathbb 1$ the product of the identity with itself has $\eta=-1$.

For the screw $\{C_3|\mathbf a_3/3\}$, with $\mathbf a_3$ the third lattice vector along the axis, the cube is the translation $\{E|\mathbf a_3\}$, and with $\theta=2\pi/3$ one has $U^3=\cos\pi-i\sin\pi\,\sigma_z=-1$. At $\boldsymbol\kappa=(0,0,\kappa_3)$ the screw leaves $\mathbf k$ fixed, so a nondegenerate state obeys $P\psi=\mu\psi$, and $P^3\psi(\mathbf r)=-\psi(\mathbf r-\mathbf a_3)$ gives
\begin{equation}
\mu^3=-e^{-2\pi i\kappa_3}.
\label{eq:mu}
\end{equation}

For pure time reversal ($R=\mathbb 1$, $\mathbf t=0$) at $\mathbf k=\mathbf G_0/2$, Eq.~(\ref{eq:kprime}) gives $\mathbf k'=\mathbf k$ and $c'(\mathbf G')=\Theta c^*(-\mathbf G'-\mathbf G_0)$. An antiunitary operator obeys $\langle\mathcal T\varphi|\mathcal T\xi\rangle=\langle\xi|\varphi\rangle$. With $\varphi=\psi$ and $\xi=\mathcal T\psi$ this reads $\langle\mathcal T\psi|\mathcal T^2\psi\rangle=\langle\mathcal T\psi|\psi\rangle$, and $\mathcal T^2=-1$ makes the left side $-\langle\mathcal T\psi|\psi\rangle$, so the overlap vanishes and every level at such a point is at least doubly degenerate (Kramers degeneracy, for $h=0$). Without spin, a nondegenerate state has $\mathcal T\psi=e^{i\beta}\psi$, and $\tilde\psi=e^{i\beta/2}\psi$ obeys $\mathcal T\tilde\psi=e^{-i\beta/2}e^{i\beta}\psi=\tilde\psi$: the function can be chosen real, with $c(\mathbf G')=c^*(-\mathbf G'-\mathbf G_0)$.

The second derivation has recovered the transformation formulas up to a global phase, under stated conditions, and the two derivations have been compared as to the Hamiltonian, the global phase and products of operations. What remains is the role of the basis set, the limiting cases and a worked example with numerical checks.
